# The Voronkov threshold between vacancy-rich and interstitial-rich silicon, part 2

Vacancies (V) and self-interstitials (I) enter a growing silicon crystal at the melt interface and annihilate each other on cooling. The question is which species survives, and in what amount.

The interface is at $z=0$, at the melting temperature $T_m$, and the lattice moves towards positive $z$ at the growth rate $v$. The gradient $G=|dT/dz|_{z=0}$ is positive, and a prime means $d/dz$. Species $i$ has concentration $C_i$, equilibrium interface value $C_{i0}$, diffusivity $D_i$, formation energy $E_i$ and flux

$$J_i=vC_i-D_iC_i'. \tag{1}$$

With recombination coefficient $k_r$ and equilibrium product $P(z)$,

$$J_V'=J_I'=-k_r\,(C_VC_I-P). \tag{2}$$

The difference $J=J_V-J_I$ is constant. With $\Delta=C_V-C_I$ and $\phi=D_VC_V-D_IC_I$,

$$\phi'=v\Delta-J. \tag{4}$$

Concentrations stay bounded at large $z$, where $C_V-C_I\to J/v$.

The basic model has constant $D_i$, $1/T$ linear in $z$ and fast recombination, so that $C_VC_I=P$. Then $P=P_0e^{-2\lambda z}$, with $P_0=C_{V0}C_{I0}$, $\lambda=aG$, $a=E/(k_BT_m^2)$, $E=(E_V+E_I)/2$ and Boltzmann constant $k_B$. Define

$$A=C_{V0}-C_{I0},\quad S=C_{V0}+C_{I0},\quad B=D_IC_{I0}-D_VC_{V0},\quad H=D_IC_{I0}+D_VC_{V0}.$$

Vacancies survive when

$$vA>\lambda B. \tag{13}$$

For $A,B>0$ this means $v>v_t=\lambda B/A$, or $v/G>\xi_t$, with

$$\boxed{\;\xi_t=\frac{E}{k_BT_m^2}\,\frac{D_IC_{I0}-D_VC_{V0}}{C_{V0}-C_{I0}}\;} \tag{14}$$

Writing $C_V=\sqrt P\,e^u$ and $C_I=\sqrt P\,e^{-u}$, with $u=u_0$ at the interface, gives

$$Ku'=F-\frac{J}{\sqrt P},\quad K=D_Ve^u+D_Ie^{-u},\quad F=(v+\lambda D_V)e^u-(v+\lambda D_I)e^{-u}, \tag{16}$$

$F$ vanishes at $u^*$, where $e^{2u^*}=(v+\lambda D_I)/(v+\lambda D_V)$. At threshold $J=0$ and $u=u^*=u_0$ throughout. The subscript in $F_u$ denotes differentiation with respect to $u$.

### A worked threshold

The example uses round model parameters for a silicon-like crystal, so its threshold illustrates the formula and does not predict a measured value:

- $T_m=1700$ K and $G=30$ K/cm;
- $C_{V0}=8\times10^{14}$ and $C_{I0}=6\times10^{14}$ cm⁻³;
- $D_V=4\times10^{-5}$ and $D_I=5\times10^{-4}$ cm²/s;
- $E_V=3.8$ and $E_I=4.2$ eV, hence $E=4.0$ eV.

With $k_BT_m^2=249.0$ eV K, $a=4.0/249.0=0.01606$ K⁻¹. The decay of $\sqrt P$ by a factor $e$ takes $Gz=62$ K, which is 2.1 cm of crystal and a temperature drop of 60 K. The diffusion products are $D_IC_{I0}=3.00\times10^{11}$ and $D_VC_{V0}=0.32\times10^{11}$ cm⁻¹ s⁻¹. Therefore

$$\xi_t=0.01606\times\frac{(3.00-0.32)\times10^{11}}{2\times10^{14}}
=2.15\times10^{-5}\ \text{cm}^2\,\text{K}^{-1}\text{s}^{-1}.$$

Multiplication by $100\times60$ converts this to 0.129 mm² K⁻¹ min⁻¹. At the chosen gradient the critical growth rate is $6.46\times10^{-4}$ cm/s, or 0.387 mm/min.

The numerical results below come from the two separate balances with finite recombination. They were discretized by finite volumes in steps of 0.5 K in $Gz$, out to 700 K, with equilibrium concentrations at the interface and zero gradient at the far end. Newton iteration solved the coupled equations, and a bracketing root search located the growth rate at which the surviving excess changes sign. With fast recombination the search also gives 0.129 mm² K⁻¹ min⁻¹, both at 30 and at 60 K/cm.

### How much survives near the threshold

Let $J$ be small and write $u=u^*+\delta$. To first order $F=F_u\delta$, where $F_u$ and $K$ are evaluated at $u^*$, and (16) becomes

$$K\delta'=F_u\delta-\frac{J}{\sqrt{P_0}}e^{\lambda z}.$$

A trial solution $\delta=c\,e^{\lambda z}$ requires $c\,(F_u-\lambda K)=J/\sqrt{P_0}$. Differentiating $F$ gives

$$F_u=(v+\lambda D_V)e^u+(v+\lambda D_I)e^{-u}=v(e^u+e^{-u})+\lambda K.$$

To leading order $\sqrt{P_0}(e^u+e^{-u})=S$, so $c=J/(vS)$.

The homogeneous solution $e^{F_uz/K}$ could be added with an amplitude $h$. Since $F_u/K>\lambda$, it grows faster than $e^{\lambda z}$. The linear equation holds until $\delta$ is of order one, where $e^{\lambda z}$ is of order $1/|J|$. A bounded solution needs the homogeneous part to be at most of order one there, so $h$ is at most of order $|J|^{F_u/(\lambda K)}$. This power exceeds one, and $h$ drops out at leading order. At the interface $\delta=u_0-u^*$, hence

$$\frac Jv=S\,[u_0-u^*(v)]. \tag{17}$$

Inserting $v_t=\lambda B/A$ gives two identities:

$$v_t+\lambda D_I=\frac{\lambda(D_IA+B)}{A}=\frac{\lambda(D_I-D_V)C_{V0}}{A},\qquad
v_t+\lambda D_V=\frac{\lambda(D_I-D_V)C_{I0}}{A}. \tag{18}$$

The derivative of $u^*=\tfrac12\ln[(v+\lambda D_I)/(v+\lambda D_V)]$ at threshold follows:

$$\frac{du^*}{dv}=-\frac{\lambda(D_I-D_V)}{2(v_t+\lambda D_I)(v_t+\lambda D_V)}
=-\frac{A^2}{2\lambda(D_I-D_V)C_{V0}C_{I0}}.$$

Replacing $\lambda$ by $v_tA/B$ and writing $u_0-u^*(v)=-(du^*/dv)(v-v_t)$,

$$u_0-u^*(v)=g\left(\frac v{v_t}-1\right),\qquad g=\frac{AB}{2(D_I-D_V)C_{V0}C_{I0}}. \tag{19}$$

The surviving excess near threshold is therefore

$$C_V-C_I\to Sg\left(\frac v{v_t}-1\right). \tag{20}$$

A simpler estimate sets $u'=0$ at the interface for every $v$. Then $J=vA-\lambda B$ and

$$C_V-C_I\approx A\left(1-\frac{v_t}{v}\right). \tag{21}$$

It has the correct zero, but its slope there is $A$ instead of $Sg$. In the example $A=2.0$ and $Sg=1.70$, in units of $10^{14}$ cm⁻³. The numerical solutions give the following excesses in the same unit.

| $v/v_t$ | numerical | estimate (21) |
|---|---|---|
| 0.50 | −1.45 | −2.00 |
| 0.80 | −0.41 | −0.50 |
| 0.95 | −0.089 | −0.105 |
| 1.05 | +0.082 | +0.095 |
| 1.20 | +0.29 | +0.33 |
| 2.00 | +0.92 | +1.00 |

At half the critical rate the estimate is 38 % too large in magnitude, relative to the numerical value. At twice the critical rate it is 9 % too large. It is adequate for the sign, but a clustering simulation that needs the amount should use (20) within a few per cent of the threshold and a numerical solution elsewhere. In the example (20) is off by 4 % at $v/v_t=0.95$ and 1.05, but by 17 % at $v/v_t=1.2$, where it is no better than (21).

### What recombination contributes

Without recombination each flux in (1) is constant, and $C_i=c_1+c_2e^{vz/D_i}$. Boundedness removes the second term, so both concentrations keep their interface values. The surplus is then $A$ at every growth rate, and there is no threshold for $A>0$. In the example it is $+2.0\times10^{14}$ cm⁻³ at $v_t/2$, where fast recombination leaves $-1.45\times10^{14}$ cm⁻³. Recombination makes the profiles fall steeply, and the resulting gradients let the fast interstitials diffuse in.

A dimensionless measure of its speed compares the recombination rate of an interstitial with the rate at which the lattice crosses the decay length:

$$N=\frac{k_rC_{V0}}{\lambda v_t}.$$

For large $N$ the shift of the threshold can be found to leading order in $1/N$. At balance the vacancy flux is $(v+\lambda D_V)C_V$, and it decays at the rate $\lambda$. By (2), $k_r(C_VC_I-P)=\lambda(v+\lambda D_V)C_V$. With (18), the excess of the product relative to $P$ is

$$\frac{C_VC_I-P}{P}=\varepsilon e^{\lambda z},\qquad
\varepsilon=\frac{\lambda(v_t+\lambda D_V)}{k_rC_{I0}}=\frac{(D_I-D_V)C_{V0}}{BN}. \tag{22}$$

This has two effects on $u$.

First, the interface imposes zero excess, so the product rises by the fraction $\varepsilon$ across a thin layer. Let $\delta C_i$ be the value at $z=0$ of the solution beyond the layer, continued back to the interface, minus the true interface value. Inside the layer the continued and the true $\Delta$ differ only by order $\varepsilon$. By (4) the two values of $\phi=D_VC_V-D_IC_I$ then differ by order $\varepsilon$ times the layer thickness, which is negligible. Hence $D_V\delta C_V=D_I\delta C_I$. Together with $\delta C_V/C_{V0}+\delta C_I/C_{I0}=\varepsilon$ this gives relative rises of $\varepsilon D_IC_{I0}/H$ for vacancies and $\varepsilon D_VC_{V0}/H$ for interstitials. Half their difference is the change of $u$, so just beyond the layer $u=u_0+\varepsilon B/(2H)$.

Second, $\sqrt{C_VC_I}$ decays at the reduced rate $\lambda-\tfrac12\varepsilon\lambda e^{\lambda z}$. Since $\partial F/\partial\lambda=D_Ve^u-D_Ie^{-u}=-B/\sqrt{P_0}$, the linear equation with $J=0$ gains a source:

$$K\delta'=F_u\delta+\frac{\varepsilon\lambda B}{2\sqrt{P_0}}e^{\lambda z}.$$

As before, the solution proportional to $e^{\lambda z}$ is the required one. Its value at $z=0$ is $-\varepsilon\lambda B/(2v_tS)=-\varepsilon A/(2S)$.

At the shifted threshold the two values of $u$ agree:

$$u_0+\frac{\varepsilon B}{2H}=u^*(v)-\frac{\varepsilon A}{2S}.$$

With (19) this becomes

$$\frac v{v_t}-1=-\frac{\varepsilon}{2g}\left(\frac BH+\frac AS\right). \tag{23}$$

Slow recombination lowers the threshold, towards the limit in which vacancies win at every rate. For the example (23) gives a reduction of $5.4/N$. At $N=300$ this is 1.8 %, while the numerical threshold of 0.127 mm² K⁻¹ min⁻¹ lies 1.6 % below the limit of fast recombination. At $N=30$ the numerical value is 0.114, a reduction of 11 %, and the leading-order 18 % is no longer reliable.

The coefficient $k_r$ can be estimated from diffusion to a capture sphere of radius $r$. The steady profile around the sphere is $C(1-r/\rho)$ at distance $\rho$, and the inward flow is $4\pi r(D_I+D_V)C$, because both partners move. Thus $k_r=4\pi r(D_I+D_V)$. For $r=0.5$ nm this is $3.4\times10^{-10}$ cm³/s and $N=8.7\times10^8$. An energy barrier that multiplies $k_r$ by $e^{-E_b/k_BT_m}$ would have to reach 2.0 eV to bring $N$ down to 1000, where the shift is about half a per cent. Fast recombination is thus a safe assumption here unless the barrier is of that size.

### Cooling diffusivities and the temperature profile

Let the diffusivities have migration energies $E_{mi}$. If $1/T$ is linear, $D_i$ falls as $1-E_{mi}Gz/(k_BT_m^2)$ to first order. If $T$ itself is linear, the local decay rate is $EG/(k_BT^2)$, which rises as $\lambda(1+2Gz/T_m)$. Both changes enter $F$ through the products

$$\lambda D_i\,(1-b_iGz),\qquad b_i=\frac{E_{mi}}{k_BT_m^2}-\begin{cases}0&(1/T\text{ linear})\\2/T_m&(T\text{ linear}).\end{cases}$$

At $J=0$, and to first order in $b_i$, equation (16) becomes

$$K\delta'=F_u\delta-\lambda Gz\,(b_VD_Ve^u-b_ID_Ie^{-u}).$$

The solution without a growing exponential is $\delta=wz+\delta_0$. The terms in $z$ give $w=\lambda G(b_VD_Ve^u-b_ID_Ie^{-u})/F_u$, and the constant terms give $F_u\delta_0=Kw$. At $u^*$ the two parts of $F$ are equal, so $F_u=2(v+\lambda D_V)e^u=2(v+\lambda D_I)e^{-u}$. With (18),

$$w=\frac{\lambda G}{2}\left[\frac{b_VD_V}{v_t+\lambda D_V}-\frac{b_ID_I}{v_t+\lambda D_I}\right]
=\frac{GA}{2(D_I-D_V)}\left[\frac{b_VD_V}{C_{I0}}-\frac{b_ID_I}{C_{V0}}\right].$$

At the interface $F=Kw$. Multiplied by $\sqrt{P_0}$ this reads $vA-\lambda B=wH$, so $v$ shifts by $wH/A$ and

$$\delta\xi_t=\frac{H}{2(D_I-D_V)}\left[\frac{b_VD_V}{C_{I0}}-\frac{b_ID_I}{C_{V0}}\right]. \tag{24}$$

With $E_{mV}=0.4$ and $E_{mI}=0.8$ eV, the first-order threshold falls from 0.129 to 0.125 mm² K⁻¹ min⁻¹, because the interstitials slow down as they cool. If $T$ is linear it is 0.126, since the steeper decay of $P$ offsets part of this loss. The numerical thresholds are 0.125 and 0.126. For these migration energies the corrections are 2 to 3 % of $\xi_t$. By (24), a higher migration energy of the interstitial lowers the threshold further.

### Sensitivity and limits of use

The inputs matter far more than these corrections. Differentiating $\ln\xi_t=\ln a+\ln B-\ln A$ gives

$$\frac{\partial\ln\xi_t}{\partial\ln C_{V0}}=-\frac{D_VC_{V0}}{B}-\frac{C_{V0}}{A}=-0.12-4.0=-4.1.$$

A rise of $C_{V0}$ by a full 1 % lowers the threshold by 4.0 %. An error of 0.01 eV in one formation free energy changes the corresponding concentration by about $0.01/0.146=7$ %, because $k_BT_m=0.146$ eV. To first order that moves the threshold by 28 %; evaluated in (14), the change is −23 % in one direction and +37 % in the other. Thermal drift, also absent from (1), acts on a similar scale. A heat of transport $Q_i$ adds $D_iC_iQ_iG/(k_BT_m^2)$ to $J_i$, which replaces $\lambda D_i$ by $\lambda D_i(1+Q_i/E)$ in (13). The threshold then shifts by the fraction $Q_ID_IC_{I0}/(EB)$, or 28 % per eV of $Q_I$ in the example. Thermal stress, which the model leaves out, can act in this way. A pressure of 10 MPa times an atomic volume of 0.02 nm³ is 0.00125 eV, and a shift of the two formation energies by this amount in opposite directions moves the threshold by about 7 %. Separately computed formation energies therefore do not fix $\xi_t$ unless the difference $C_{V0}-C_{I0}$ is controlled much better than either concentration.

The ordering must be checked for the same reason. With the two concentrations exchanged, $A<0$ and $B>0$. The numerical excess is then negative at 0.2, 1 and 5 times the original $v_t$: −6.2, −3.9 and −2.4 in units of $10^{14}$ cm⁻³.

If $G$ varies across the crystal, (13) may be applied point by point only where lateral diffusion is weak. During the time $1/(\lambda v)$ interstitials spread sideways by about $\sqrt{D_I/(\lambda v)}$. At threshold the time is $2.075/(6.46\times10^{-4})=3200$ s and the distance is 1.3 cm. This is the spread over one decay length only. The surviving excess goes on diffusing until clustering begins, and after $n$ decay lengths the spread is $1.3\sqrt n$ cm, or 2.8 cm at $Gz=310$ K for constant $D_I$. A free surface that absorbs an interstitial excess depletes it roughly as $\operatorname{erfc}[x/(2\sqrt{D_It})]$ at depth $x$, which exceeds 10 % out to $2.3\sqrt{D_It}$. At that stage this is about 6 cm for constant $D_I$ and about 5 cm with a migration energy of 0.8 eV. Where $G$ varies across the crystal, even weakly, the faster interstitials also push the boundary between the two regions into the vacancy side during cooling, so (13) locates it only approximately. Within several centimetres of a free surface, or where $G$ changes appreciably over such a distance, the two balances have to be solved in more than one dimension.
